## One level crossing many: the Demkov–Osherov model

A quantum system has $N+1$ orthonormal, time-independent basis states, called diabatic states. The energy of state 0 changes linearly with time, $U_0=\beta t$. States $1,\dots,N$ have constant energies $U_1<U_2<\dots<U_N$. Each of them is coupled to state 0 by a constant $V_k\neq0$, and they are not coupled to one another. The phases of the basis states are chosen to make the $V_k$ real. For $-\infty<t<\infty$ the amplitudes obey

$$
i\hbar\,\dot a_0=\beta t\,a_0+\sum_{k=1}^N V_k a_k,\qquad i\hbar\,\dot a_k=U_k a_k+V_k a_0 .\tag{1}
$$

The Hamiltonian is Hermitian, so the norm $\sum_j|a_j|^2$ is constant. We take $\beta>0$ unless stated otherwise. The slanted level then crosses level $k$ at $t_k=U_k/\beta$, and the levels are numbered in the time order of their crossings. The transition probability $P_{i\to j}$ is the limit of $|a_j|^2$ as $t\to+\infty$ for the normalised solution that is entirely in state $i$ as $t\to-\infty$. An empty product equals 1.

### Problem 1. A contour integral for the amplitudes

Write (1) in dimensionless form. Show that a Fourier integral along a contour in the complex energy plane reduces the system to a single first-order equation, and solve that equation.

**Solution.** Define

$$
\tau=t\sqrt{\beta/\hbar},\qquad x_k=\frac{U_k}{\sqrt{\hbar\beta}},\qquad v_k=\frac{V_k}{\sqrt{\hbar\beta}},\qquad \gamma_k=v_k^2=\frac{V_k^2}{\hbar\beta}.
$$

Then (1) becomes

$$
i\frac{da_0}{d\tau}=\tau a_0+\sum_k v_ka_k,\qquad i\frac{da_k}{d\tau}=x_ka_k+v_ka_0 .\tag{2}
$$

We look for solutions of the form

$$
a_j(\tau)=\int_C A_j(z)\,e^{-iz\tau}\,dz ,\tag{3}
$$

with a contour $C$ that does not depend on $\tau$. The operator $i\,d/d\tau$ multiplies $A_j$ by $z$. Since $\tau e^{-iz\tau}=i\,\partial_z e^{-iz\tau}$, an integration by parts shows that multiplication by $\tau$ replaces $A_0$ by $-iA_0'$, provided that $A_0e^{-iz\tau}$ vanishes at the ends of $C$. Equations (2) are therefore satisfied if

$$
zA_0=-iA_0'+\sum_kv_kA_k,\qquad (z-x_k)A_k=v_kA_0 .
$$

The equations for the parallel levels are algebraic, because their energies contain no $\tau$. Eliminating the $A_k$ leaves

$$
\frac{A_0'}{A_0}=i\left(z-\sum_k\frac{\gamma_k}{z-x_k}\right).
$$

Integration gives, with a constant $K$,

$$
A_0=K\,e^{iz^2/2}\prod_{k=1}^N(z-x_k)^{-i\gamma_k},\qquad A_k=\frac{v_k}{z-x_k}\,A_0 .\tag{4}
$$

Each parallel level appears as a branch point at its own energy.

### Problem 2. Survival on the slanted level

Choose branch cuts and admissible contours for (4). Identify the solution that starts in state 0, and find $P_{0\to0}$ in terms of

$$
p_k=e^{-2\pi\gamma_k}=\exp\left(-\frac{2\pi V_k^2}{\hbar\beta}\right),\qquad Q_n=\prod_{k=1}^np_k,\qquad Q_0=1 .\tag{5}
$$

**Solution.** Consider the straight line $z=z_0+se^{i\pi/4}$, with $z_0$ real and $s$ running from $-\infty$ to $\infty$. On it

$$
\left|e^{iz^2/2-iz\tau}\right|=\exp\left[-\frac{s^2}{2}+\frac{s(\tau-z_0)}{\sqrt2}\right],
$$

which vanishes at both ends for every $\tau$. Draw a cut from each $x_k$ into the lower half-plane, parallel to these lines, and let $\theta_k=\arg(z-x_k)$ lie between $-3\pi/4$ and $5\pi/4$. The factor

$$
\left|(z-x_k)^{-i\gamma_k}\right|=e^{\gamma_k\theta_k}
$$

is bounded. On the real axis its square equals 1 to the right of $x_k$, and $e^{2\pi\gamma_k}=1/p_k$ to the left.

Let $C_m$ be a line with $x_m<z_0<x_{m+1}$. The line $C_0$ passes to the left of all branch points and $C_N$ to the right of them. None of these lines meets a cut, and each gives a solution of (2). By Cauchy's theorem, $z_0$ can be moved within its interval without changing the integral.

For large $|\tau|$, take the line through the saddle point of the exponential, $z_0=\tau$. On it the exponent is $-s^2/2-i\tau^2/2$. The powers in (4) vary across this Gaussian by a relative amount of order $1/|\tau|$, so the line contributes

$$
a_0\simeq K\sqrt{2\pi}\;e^{i\pi/4-i\tau^2/2}\prod_k(\tau-x_k)^{-i\gamma_k},\qquad a_k=O(1/|\tau|).\tag{6}
$$

For $\tau\to-\infty$ this line is $C_0$. Hence $C_0$ gives the solution that starts in state 0. All the $\theta_k$ equal $\pi$ at the saddle, so $|a_0|^2\to2\pi|K|^2/Q_N$. The solution is normalised by

$$
K=\sqrt{Q_N/2\pi},
$$

and we keep this value of $K$ for every contour.

For $\tau\to+\infty$ the line through the saddle is $C_N$. To reach it we move the contour past the branch points one at a time. The difference of two neighbouring lines closes in the upper half-plane, so $C_{n-1}=L_n+C_n$. Here $L_n$ is a loop that comes up the left bank of cut $n$, passes clockwise round $x_n$ and returns down the right bank. Repeating the step gives

$$
C_m=L_{m+1}+\dots+L_N+C_N .\tag{7}
$$

On $L_n$ put $\zeta=z-x_n$, and let the loop round the branch point at a radius $1/\tau$. Along the cut $|e^{-i\zeta\tau}|=e^{-|\zeta|\tau/\sqrt2}$, which confines the integral to a length of order $1/\tau$. An integrand that is bounded near $x_n$ therefore contributes $O(1/\tau)$. This covers $A_0$ and every $A_k$ with $k\neq n$. In the limit, the loop $L_n$ thus feeds level $n$ and no other state, while $C_N$ feeds state 0 and no other.

At the saddle on $C_N$ all the $\theta_k$ vanish, and (6) gives $|a_0|^2\to2\pi K^2$. The survival probability is

$$
P_{0\to0}=\prod_{k=1}^Np_k=\exp\left(-\frac{2\pi}{\hbar\beta}\sum_kV_k^2\right).\tag{8}
$$

For $N=1$ this is the Landau–Zener formula.

### Problem 3. Transitions to the parallel levels

Evaluate the contribution of $L_n$ to $a_n$ as $\tau\to+\infty$ and obtain $P_{0\to n}$. Check that the probabilities add to 1, and determine how they depend on the level spacings.

**Solution.** Since $\zeta$ is of order $1/\tau$, the factors that are regular at $x_n$ can be evaluated there:

$$
a_n\simeq Kv_n\,e^{ix_n^2/2-ix_n\tau}\prod_{k\ne n}(x_n-x_k)^{-i\gamma_k}\;J_n,\qquad 
J_n=\int_{L_n}\zeta^{-1-i\gamma_n}e^{-i\zeta\tau}\,d\zeta .
$$

Substitute $\zeta=e^{i\pi/2}w/\tau$. The exponential becomes $e^w$, and

$$
\zeta^{-1-i\gamma_n}d\zeta=\tau^{i\gamma_n}e^{\pi\gamma_n/2}\,w^{-1-i\gamma_n}dw .
$$

The legs of the loop now lie along $\arg w=3\pi/4$ and $-5\pi/4$. They can be turned to $\pi$ and $-\pi$, because $e^w$ decays throughout the sectors swept. Hankel's formula states that $\int w^{-\nu}e^w\,dw=2\pi i/\Gamma(\nu)$ for a counterclockwise loop round the negative real axis. Our loop is clockwise, so

$$
J_n=-\frac{2\pi i\,\tau^{i\gamma_n}e^{\pi\gamma_n/2}}{\Gamma(1+i\gamma_n)} .
$$

With $|\Gamma(1+i\gamma)|^2=\pi\gamma/\sinh\pi\gamma$ for real $\gamma$,

$$
v_n^2|J_n|^2=4\pi e^{\pi\gamma_n}\sinh\pi\gamma_n=2\pi\left(\frac1{p_n}-1\right).\tag{9}
$$

In the product over $k\neq n$, a level with $k<n$ has $\theta_k=0$ and contributes 1 to $|a_n|^2$. A level with $k>n$ has $\theta_k=\pi$ and contributes $1/p_k$. Collecting the factors gives

$$
P_{0\to n}=\frac{Q_N}{2\pi}\cdot2\pi\,\frac{1-p_n}{p_n}\prod_{k>n}\frac1{p_k}=(1-p_n)\prod_{k<n}p_k .\tag{10}
$$

This equals $Q_{n-1}-Q_n$. The sum over $n$ telescopes to $1-Q_N$, and adding (8) gives 1.

The spacings enter the limiting amplitudes through the factors $|x_n-x_k|^{-i\gamma_k}$, which have modulus 1. The probabilities are therefore independent of the spacings, even when these are smaller than the couplings. The derivation took $\tau|x_n-x_k|\gg1$, that is $t\gg\hbar/|U_n-U_k|$, so the limit $t\to\infty$ is taken at fixed, nonzero spacings.

### Problem 4. Starting on a parallel level

(a) Show that the combination of contours $D_m=C_{m-1}-C_m/p_m$ gives a solution that starts in state $m$. (b) Find all the probabilities $P_{m\to j}$. (c) Extend the results to $\beta<0$.

**Solution.** (a) Slide $C_{m-1}$ and $C_m$ towards the line through $x_m$, keeping a small semicircle round the branch point on each. Below the real axis they run along the two banks of cut $m$. There $\theta_m=5\pi/4$ on the left and $-3\pi/4$ on the right, so the integrand on the left bank is $e^{2\pi\gamma_m}=1/p_m$ times that on the right bank. These parts cancel in $D_m$.

What remains is the small circle and the ray $\zeta=z-x_m=se^{i\pi/4}$ with $s>0$. For negative $\tau$, $|e^{-i\zeta\tau}|=e^{-s|\tau|/\sqrt2}$ on this ray. The estimate used for the loops in Problem 2 applies again, and every amplitude other than $a_m$ vanishes as $\tau\to-\infty$.

(b) Using $C_{m-1}=L_m+C_m$, we write

$$
D_m=L_m+\left(1-\frac1{p_m}\right)C_m .
$$

By (7), $C_m$ contains the loops $L_n$ with $n>m$ and the line $C_N$. No loop with $n<m$ occurs, so those levels are empty at $\tau\to+\infty$. The contributions of the remaining pieces are known from (8) and (10). Before normalisation, the final populations are

- $(1-p_m)Q_{m-1}$ in level $m$,
- $(1/p_m-1)^2(1-p_n)Q_{n-1}$ in each level $n>m$,
- $(1/p_m-1)^2Q_N$ in state 0.

Their sum is

$$
(1-p_m)Q_{m-1}+\left(\frac1{p_m}-1\right)^2Q_m=\frac{(1-p_m)Q_{m-1}}{p_m}.
$$

The norm is conserved, so this sum is also the initial population of level $m$. Dividing by it gives

$$
\begin{aligned}
P_{m\to m}&=p_m,\\
P_{m\to n}&=(1-p_m)(1-p_n)\prod_{m<k<n}p_k\qquad(n>m),\\
P_{m\to0}&=(1-p_m)\prod_{k>m}p_k,\\
P_{m\to n}&=0\qquad(1\le n<m).
\end{aligned}\tag{11}
$$

The last line says that transitions backward in the time order of the crossings vanish.

Equations (8), (10) and (11) are the Demkov–Osherov result, and one rule summarises them. Follow the diabatic levels forward in time from the initial to the final state. At each crossing on the way, multiply by $p_k$ if the path stays on its level and by $1-p_k$ if it changes level. At most one such path joins two given states, and the probability is zero if there is none.

(c) If $(a_0,a_k)$ solves (1), then $(a_0^*,-a_k^*)$ solves (1) with $\beta\to-\beta$, $U_k\to-U_k$ and the same $V_k$. The populations and the crossing times $U_k/\beta$ are unchanged. All the results therefore hold for a negative slope, with $|\beta|$ in (5) and with the levels numbered in the time order of their crossings.

### Problem 5. Two passages in an ion-pair collision

A singly charged cation and anion of reduced mass $\mu$ collide with centre-of-mass energy $E$ and impact parameter $b$. The anion binds its extra electron with energy $B$. The cation can capture that electron into levels with binding energies $I_k$. Adopt the following premises.

1. Energies are measured from the separated ions. The ion-pair curve is $U_0=-g/R$, where $R$ is the internuclear distance and $g=e^2/4\pi\varepsilon_0$.
2. Each level gives one neutral state, with the flat curve $U_k=-\Delta_k$, where $\Delta_k=I_k-B$. It is coupled to the ion pair and to no other neutral state.
3. The nuclei move classically on the diabatic curves. They are reflected inside the last crossing they reach, and transitions occur at the crossings alone.
4. The inward and the outward passage each obey (8), (10) and (11), with every $p_k$ evaluated from the coupling and the slope at its own crossing.
5. The phases accumulated between the two passages are averaged, so that populations are carried from one passage to the next.

Find $p_k(b)$, the probability $W_n(b)$ of leaving in neutral level $n$, and the cross section $\sigma_n$.

**Solution.** The ion-pair curve is negative at every $R$, so it crosses level $k$ if and only if $\Delta_k>0$. The crossing radius and the gradient there are

$$
R_k=\frac{g}{\Delta_k},\qquad \left.\frac{dU_0}{dR}\right|_{R_k}=\frac{\Delta_k^2}{g}.\tag{12}
$$

Number the crossed levels in the order in which they are met on the way in, $R_1>R_2>\dots$. Conservation of energy and angular momentum gives the radial speed $u_k$ at $R_k$:

$$
\tfrac12\mu u_k^2=E+\Delta_k-\frac{Eb^2}{R_k^2}=(E+\Delta_k)\left(1-\frac{b^2}{b_k^2}\right),\qquad b_k=R_k\sqrt{1+\frac{\Delta_k}{E}} .
$$

Crossing $k$ is reached if $b<b_k$. Since $b_k^2=R_k^2+gR_k/E$ increases with $R_k$, the crossings reached at a given $b$ are the first $M$, where $M$ depends on $b$. The slope in time is $|\beta_k|=u_k\Delta_k^2/g$, and (5) becomes

$$
p_k(b)=\exp\left(-\frac{\lambda_k}{\sqrt{1-b^2/b_k^2}}\right),\qquad 
\lambda_k=\frac{2\pi gV_k^2}{\hbar\Delta_k^2}\sqrt{\frac{\mu}{2(E+\Delta_k)}} .\tag{13}
$$

After the inward passage the ion pair has population $Q_M$, and level $m$ has $(1-p_m)Q_{m-1}$. On the way out the crossings come in the order $M,\dots,1$. By the last line of (11), levels with $m<n$ then feed nothing into level $n$. Its final population comes from level $n$ itself, from the levels $m>n$ and from the ion pair:

$$
\begin{aligned}
W_n={}&(1-p_n)Q_{n-1}\,p_n+\sum_{m=n+1}^M(1-p_m)^2Q_{m-1}(1-p_n)\prod_{n<k<m}p_k\\
&+Q_M(1-p_n)\prod_{k=n+1}^Mp_k .
\end{aligned}
$$

Every term contains the factor $(1-p_n)Q_n$. Taking it out gives

$$
W_n=(1-p_n)\,Q_n\,(1+\rho_n),\qquad 
\rho_n=\sum_{m=n+1}^M(1-p_m)^2\prod_{n<k<m}p_k^2+\prod_{k=n+1}^Mp_k^2 .\tag{14}
$$

Separating the first term of the sum yields the recurrence

$$
\rho_M=1,\qquad \rho_{n-1}=(1-p_n)^2+p_n^2\,\rho_n .
$$

The same composition of the two passages, applied to the final state 0, shows that $\rho_0$ is the probability of leaving as an ion pair. The recurrence implies $W_n=Q_{n-1}(1-\rho_{n-1})-Q_n(1-\rho_n)$, so that $\sum_nW_n=1-\rho_0$ and probability is conserved.

The cross section is

$$
\sigma_n=2\pi\int_0^{b_n}W_n(b)\,b\,db .\tag{15}
$$

If a single level is crossed, (14) reduces to $W_1=2p_1(1-p_1)$. The substitution $\xi=\sqrt{1-b^2/b_1^2}$ gives $b\,db=-b_1^2\,\xi\,d\xi$, and then

$$
\sigma_1=4\pi b_1^2\left[\mathcal E_3(\lambda_1)-\mathcal E_3(2\lambda_1)\right],\qquad \mathcal E_3(\lambda)=\int_0^1\xi\,e^{-\lambda/\xi}\,d\xi ,\tag{16}
$$

where $\mathcal E_3$ is the exponential integral of order 3.

### Problem 6. A model of Na⁺ + Cl⁻ and the excited levels of sodium

A sodium ion of mass 23 amu and a chloride ion of mass 35 amu undergo a binary collision in a chlorine process plasma, at $E$ = 1 eV. Describe it by the premises of Problem 5 and the following assumed parameters. All results below are those of this model.

- The sodium atom has a ground level with an assumed binding energy of 5 eV, and two excited levels with assumed binding energies of 3 eV and 2 eV.
- The anion has the assumed binding energy $B$ = 3.5 eV.
- The couplings have the assumed form $V_k=V_*e^{-R_k/\ell}$, with $V_*$ = 1 eV and $\ell$ = 2.5 Å.

(a) Determine which levels are crossed, and find the neutralisation cross section. For which $B$ are the excited levels crossed?

(b) Lower the binding energy of the anion to an assumed $B$ = 1 eV, keeping the masses and the other parameters. Find how the neutral products are distributed over the three levels.

**Solution.** (a) The reduced mass is $\mu$ = 13.9 amu, and $g$ = 14.4 eV Å. The neutral states with excited sodium lie 0.50 eV and 1.5 eV above the ion-pair limit. The ion-pair curve does not cross them, and by premise 3 they receive no population.

The ground level has $\Delta$ = 1.5 eV and is crossed at 9.60 Å, where the coupling is 21.5 meV. The crossing is reached for impact parameters up to 15.2 Å, and (13) gives $\lambda$ = 0.479. In a head-on collision $p$ = 0.620, so the neutralisation probability is $2p(1-p)$ = 0.471. Equation (16) gives a cross section of 326 Å², all of it into the ground level.

By (12), an excited level is crossed when its binding energy exceeds $B$. The first excited level is thus crossed for $B$ below 3 eV, and both are crossed for $B$ below 2 eV.

(b) Now $N=3$. On the way in, the ion-pair curve meets the second excited level ($k=1$), then the first excited level ($k=2$), then the ground level ($k=3$). Equation (14) reads

$$
\begin{aligned}
W_1&=p_1(1-p_1)\left[1+(1-p_2)^2+p_2^2\rho_2\right],\\
W_2&=p_1p_2(1-p_2)(1+\rho_2),\\
W_3&=2p_1p_2p_3(1-p_3),
\end{aligned}
$$

with $\rho_2=(1-p_3)^2+p_3^2$. These forms hold for $b<b_3$. At larger $b$, a crossing that is not reached is removed by setting its $p_k$ equal to 1. Equations (12) and (13), followed by numerical integration of (15), give the following values.

| Quantity | Second excited, $k=1$ | First excited, $k=2$ | Ground, $k=3$ |
|---|---|---|---|
| $\Delta_k$ (eV) | 1.0 | 2.0 | 4.0 |
| $R_k$ (Å) | 14.4 | 7.20 | 3.60 |
| $V_k$ (meV) | 3.15 | 56.1 | 237 |
| $b_k$ (Å) | 20.4 | 12.5 | 8.05 |
| $\lambda_k$ | 0.0259 | 1.68 | 5.78 |
| $p_k$ at $b=0$ | 0.974 | 0.187 | 0.00308 |
| $P_{0\to k}$, inward, at $b=0$ | 0.0256 | 0.792 | 0.182 |
| $W_k$ at $b=0$ | 0.0422 | 0.295 | 0.00112 |
| $\sigma_k$ (Å²) | 114 | 74.8 | 0.0501 |

In a head-on collision the ions separate again as ions with probability $\rho_0$ = 0.661, and the most probable neutral product is the first excited level. The second excited level nevertheless has the largest cross section. Its crossing is reached over an area $\pi b_1^2$ that is 2.67 times that of the first excited level. The mean of $W_k$ over its own area, $\overline W_k=\sigma_k/\pi b_k^2$, is above the head-on value for $k=1$, at 0.0872, and below it for $k=2$, at 0.153. The ratio $\overline W_2/\overline W_1$ = 1.76 is smaller than the ratio of the areas, so $\sigma_1>\sigma_2$.

The ground level has the strongest coupling and the smallest cross section. At $b=0$ it holds a population of 0.182 after the inward passage. By (11), it keeps the fraction $p_3$ = 0.00308 of this on the way out, and the rest passes to the ion pair and the excited levels.

The total neutralisation cross section of the model with the weakly bound anion is 188 Å², and 99.97 % of it leads to excited sodium.